# Why the Hxc potential cancels the bias in a Hubbard dimer

## What symmetry and dimensions fix

Two electrons on two sites, with hopping $t>0$, on-site repulsion $U>0$ and a bias $D$ between the site energies, involve three energies. The Hartree-exchange-correlation (Hxc) potential difference between the sites is also an energy, so

$$\Delta v_{\rm Hxc}=-U\,g(D/U,\;t/U).$$

Exchanging the site labels reverses both the bias and every potential difference, so $g$ is odd in $D$, and $D\ge0$ suffices. If $g$ has a limit for $t/U\to0$, that limit depends on $D/U$ alone, and any change of regime must sit at a pure number. These notes show that the number is 1 and that

$$\Delta v_{\rm Hxc}\to-\min(D,U).$$

The Hxc potential therefore cancels the bias up to $D=U$, and no further: beyond that it saturates at $-U$. The accompanying jump in occupation is a smooth crossover for any $t>0$, and for $t\ll U$ its width is proportional to $t$ at leading order.

## The model

Site 1 has energy $-D/2$ and site 2 has $+D/2$. Every potential difference is site 2 minus site 1. With $m=n_1-n_2$ and $n_1+n_2=2$, the bias energy is $-Dm/2$.

The singlet states are $|20\rangle$ and $|02\rangle$, with both electrons on one site, and $|S\rangle$, the normalized sum of the two arrangements with one electron per site. Hopping turns $|20\rangle$ into $-t$ times the sum of these two arrangements, which is $-\sqrt2\,t\,|S\rangle$; the same holds for $|02\rangle$. For amplitudes $a,b,s$ of $|20\rangle,|02\rangle,|S\rangle$, the eigenvalue equations are

$$(U-D)a-\sqrt2\,ts=Ea,\qquad (U+D)b-\sqrt2\,ts=Eb,\qquad -\sqrt2\,t(a+b)=Es .$$

The triplets have energy 0. The coupling pushes the lowest singlet below both 0 and $U-D$, so the ground state is a singlet.

## Contribution 1: repulsion against bias

Without hopping, one electron per site costs 0 and a pair on site 1 costs $U-D$. The preference changes at $D=U$. To show that this survives hopping, bound each energy. Since $m=2(a^2-b^2)$,

$$\langle W\rangle=U(a^2+b^2)\ge U|a^2-b^2|=\tfrac12U|m| .$$

The hopping energy is $\langle T\rangle=-2\sqrt2\,ts(a+b)$. From $a+b\le\sqrt2\sqrt{a^2+b^2}$ and $2xy\le x^2+y^2$,

$$2\sqrt2\,s(a+b)\le4s\sqrt{a^2+b^2}\le2(s^2+a^2+b^2)=2,$$

so $\langle T\rangle\ge-2t$. The ground state has $m\ge0$, because otherwise exchanging $a$ and $b$ would lower the bias energy and leave the rest unchanged.

For $D<U$ the trial state $|S\rangle$ gives $E\le0$. Hence $\tfrac12(U-D)m-2t\le0$, or

$$m\le\frac{4t}{U-D}.$$

For $D>U$ the trial state $|20\rangle$ gives $E\le U-D$. Hence $\tfrac12(U-D)m-2t\le U-D$, and collecting terms,

$$2-m\le\frac{4t}{D-U}.$$

As $t\to0$ the occupations are pinned at $(1,1)$ below $U$ and at $(2,0)$ above it. The pinning comes from the term $U|m|/2$: its kink at $m=0$ means that a bias smaller than $U$ cannot pay for the first bit of charge transfer. "Charge transfer" here means this doubly occupied low site, not a ligand-to-metal gap in a solid.

## Contribution 2: hopping

Hopping sets the small polarization on the plateau and the width of the crossover. Put $w=U-E$. The first two eigenvalue equations give

$$a=\frac{\sqrt2\,ts}{w-D},\qquad b=\frac{\sqrt2\,ts}{w+D}.$$

The third becomes $U-w=-2t^2\left[\frac1{w-D}+\frac1{w+D}\right]$, that is

$$(w-U)(w^2-D^2)=4t^2w ,$$

whose largest root is the ground state. Next,

$$a^2-b^2=2t^2s^2\,\frac{4wD}{(w^2-D^2)^2},\qquad
s^2\left[1+\frac{4t^2(w^2+D^2)}{(w^2-D^2)^2}\right]=1,$$

the second being normalization. Therefore

$$m=\frac{16t^2wD}{(w^2-D^2)^2+4t^2(w^2+D^2)} .$$

**Below $U$.** At fixed $D/U<1$, $w\to U$ and, to leading order,

$$m\simeq\frac{16t^2UD}{(U^2-D^2)^2}.$$

**Above $U$.** Now $w\to D$, and the equation for $w$ gives $w-D\simeq2t^2/(D-U)$. With $a\simeq1$, $s=(w-D)a/(\sqrt2\,t)\simeq\sqrt2\,t/(D-U)$. Normalization gives $2-m=2s^2+4b^2$, where $b^2$ is of order $t^4$, so

$$2-m\simeq\frac{4t^2}{(D-U)^2}.$$

**Near $U$.** Both expansions fail when $|D-U|$ is comparable to $t$. There $|S\rangle$ and $|20\rangle$ are nearly degenerate, and $|02\rangle$, about $2U$ higher, may be dropped at leading order. With $\delta=D-U$ the two levels are $0$ and $-\delta$, coupled by $-\sqrt2\,t$:

$$E=-\tfrac12\delta-\tfrac12\sqrt{\delta^2+8t^2}.$$

The weight $a^2$ is the derivative of $E$ with respect to the level $-\delta$, and $m\simeq2a^2$, so

$$m\simeq1+\frac{\delta}{\sqrt{\delta^2+8t^2}} .$$

The values $m=\tfrac12,\tfrac32$ require $4\delta^2=\delta^2+8t^2$, or $\delta=\mp\sqrt{8/3}\,t$. The width between them is $2\sqrt{8/3}\,t=3.27\,t$, independent of $U$ at this order.

## Contribution 3: the Kohn-Sham kinetic energy

The Kohn-Sham (KS) dimer has the same $t$ and the same $m$, no repulsion, and a bias $D_s=D+\Delta v_{\rm Hxc}$. Both electrons occupy the lower orbital, so the total energy is $E_s=-\sqrt{D_s^2+4t^2}$. The bias enters as $-D_sm/2$, so $dE_s/dD_s=-m/2$ and

$$m=\frac{2D_s}{\sqrt{D_s^2+4t^2}} .$$

Squaring gives $D_s^2(4-m^2)=4t^2m^2$, hence

$$D_s=\frac{2tm}{\sqrt{4-m^2}} .$$

The KS pair is soft: at zero bias $dm/dD_s=1/t$. For the interacting pair, setting $D\to0$ in the formula for $m$ gives $dm/dD\simeq16t^2/U^3$ for $U\gg t$. A KS bias of order $t$ would already polarize the pair visibly, while the true density hardly moves.

## Why the bias is cancelled, and where this stops

By definition $\Delta v_{\rm Hxc}=D_s-D$, and $D_s$ must reproduce the interacting $m$.

**Mott-Hubbard side, $D<U$.** For small $m$, $D_s\simeq tm$, so

$$\Delta v_{\rm Hxc}\simeq-D+\frac{16t^3UD}{(U^2-D^2)^2}.$$

The KS electrons have no repulsion of their own to oppose the bias. The potential must keep the site occupations nearly equal, and it does so by removing nearly the whole bias. It reproduces the density, not the avoidance of double occupation: at $m=0$ the KS pair has both electrons on the same site with probability $\tfrac12$, whereas for $t\ll U$ the interacting pair almost never does.

**Crossover.** At $m=1$, $D_s=2t/\sqrt3$. The charge is halfway through its jump, yet the uncancelled bias is still of order $t$, and $\Delta v_{\rm Hxc}=-U+O(t)$.

**Charge-transfer side, $D>U$.** Expanding the KS relation for $D_s\gg t$ gives $2-m\simeq4t^2/D_s^2$. Matching this to $4t^2/(D-U)^2$ requires

$$D_s\simeq D-U,\qquad \Delta v_{\rm Hxc}\simeq-U .$$

Without hopping, moving one electron from the doubly occupied site 1 to site 2 costs $D-U$, since the repulsion is relieved. At leading order the KS bias equals that cost, so the cancellation stops growing.

## Splitting the potential: Hartree-exchange and correlation

In a doubly occupied orbital each spin has density $n_i/2$ on site $i$. With $n_{1,2}=1\pm m/2$,

$$E_{\rm Hx}=\frac U4(n_1^2+n_2^2)=\frac U2+\frac{Um^2}{8}.$$

Raising $m$ by $dm$ moves $dm/2$ electrons from site 2 to site 1, so $\Delta v=-2\,dE/dm$ and

$$\Delta v_{\rm Hx}=-\tfrac12Um .$$

This part responds to charge that has moved. On the Mott plateau almost none has, so correlation must supply nearly all of $-D$. On the charge-transfer plateau $m\simeq2$, Hartree-exchange supplies nearly $-U$, and little is left for correlation. At $m=1$ each supplies $-U/2$ up to order $t$.

Restricted Hartree-Fock, with both spins in one spatial orbital, keeps the first part and drops the second. Its self-consistency condition is $D_s=D-Um/2$, or

$$D=\frac{2tm}{\sqrt{4-m^2}}+\frac{Um}{2}.$$

For $t\ll U$ and $D<U$ this gives $m\simeq2D/U$, a steady drift instead of pinning. Its interaction energy is a parabola in $m$, whereas the correlated one tends to $U|m|/2$, with its kink, as $t/U\to0$; at finite $t$ the kink is rounded. Spin-broken mean-field solutions are not covered by this statement.

## Weighing the parts at $U=20\,t$

These are round model parameters, with energies in units of $t$.

| $D$ | $m$ | $D_s$ | Hxc | Hx | corr. |
|---:|---:|---:|---:|---:|---:|
| 10 | 0.033 | 0.033 | −9.97 | −0.33 | −9.64 |
| 18 | 0.410 | 0.419 | −17.58 | −4.10 | −13.48 |
| 20 | 0.981 | 1.126 | −18.87 | −9.81 | −9.06 |
| 30 | 1.962 | 10.11 | −19.89 | −19.62 | −0.27 |

At $D=10\,t$ the leading formula gives $m\simeq16\cdot20\cdot10/(400-100)^2=0.0356$, about 8% above the diagonalized value 0.0329. Then $D_s\simeq tm=0.033\,t$, and $\Delta v_{\rm Hxc}=0.033\,t-10\,t=-9.97\,t$. Hartree-exchange gives $-10\times0.033\,t=-0.33\,t$; correlation supplies the other $-9.64\,t$, about 97% of the total. Without any Hxc potential the KS pair would have $m=20/\sqrt{104}=1.96$, nearly full transfer. Restricted Hartree-Fock gives $m=0.90$.

At $D=30\,t$ the estimate $D_s\simeq D-U=10\,t$ compares with $10.11\,t$.

The computed crossover width is $3.25\,t$, against the two-state $3.27\,t$. Its midpoint lies $0.053\,t$ above $U$. The dropped state $|02\rangle$ explains this: it lowers $|S\rangle$ by $(\sqrt2\,t)^2/(U+D)\simeq t^2/U=0.05\,t$, so a slightly larger bias is needed to bring $|20\rangle$ level with it.

The numerical check compares these relations with diagonalization, numerical KS inversion and constrained minimization.

## The same result as a function of density

Fix $0<m<2$ and ask which bias produces it. The bounds of contribution 1, read backwards, say that $U-D\le4t/m$ if $D<U$, and $D-U\le4t/(2-m)$ if $D>U$. Hence $D\to U$ as $t\to0$. At fixed $m$, $D_s$ is proportional to $t$ and vanishes, so $\Delta v_{\rm Hxc}\to-U$. By site exchange it tends to $+U$ for $-2<m<0$.

As a function of density the potential difference therefore jumps by $2U$ when the site occupations pass through 1. This is a discontinuity, in the limit $t/U\to0$, of the derivative with respect to the occupation difference at a fixed total of two electrons; the total electron number is not varied here. It is the kink of $U|m|/2$ seen through $-2\,d/dm$. The whole range of biases $|D|<U$ is compressed into the point $m=0$. At finite $t$ the step is rounded: at $m=0.2$ the potential difference is $-0.81\,U$ for $U=20\,t$ and $-0.99\,U$ for $U=320\,t$.

## Conditions

The cancellation of the bias for $D<U$, and the sharp corner of $-\min(D,U)$ at $D=U$, need $t\ll U$. The saturation value $-U$ is also approached when $U$ is comparable to $t$, once $D-U\gg t$: for $U=t$ the potential difference is $-0.98\,U$ at $D=10\,t$. The plateau formulas also need $|D-U|\gg t$; where $|D-U|$ is comparable to $t$, the two-state formula replaces them. When $U$ is comparable to $t$ the crossover is comparable to or wider than the whole range $D<U$ (its width is $2.2\,t$ at $U=t$ and $3.0\,t$ at $U=4\,t$), and pinning loses its meaning: for $U=t$ only 40% of a bias $D=U/2$ is cancelled. The derivation is for two electrons on two sites and does not by itself establish a sharp transition, or the same saturation value, in a larger lattice.

## Numbers as computed

```
Hopping t = 1.0 (energy unit); repulsion U = 20.0 t
Table: biases and potential differences in t; m, P11 are pure numbers
P11 = weight of one electron per site; m_bare = KS m if Hxc were zero
    D       m     P11      Ds      Hxc       Hx        c   m_RHF  m_bare
  0.0  0.0000  0.9903  0.0000   0.0000   0.0000   0.0000  0.0000  0.0000
  5.0  0.0109  0.9883  0.0109  -4.9891  -0.1087  -4.8805  0.4534  1.8570
 10.0  0.0329  0.9793  0.0329  -9.9671  -0.3293  -9.6378  0.8993  1.9612
 15.0  0.1241  0.9350  0.1243 -14.8757  -1.2409 -13.6348  1.3235  1.9825
 18.0  0.4103  0.7927  0.4192 -17.5808  -4.1031 -13.4777  1.5534  1.9878
 20.0  0.9812  0.5082  1.1260 -18.8740  -9.8117  -9.0623  1.6863  1.9901
 22.0  1.5679  0.2156  2.5254 -19.4746 -15.6788  -3.7957  1.7941  1.9918
 25.0  1.8685  0.0656  5.2394 -19.7606 -18.6850  -1.0756  1.8980  1.9936
 30.0  1.9620  0.0190 10.1090 -19.8910 -19.6197  -0.2713  1.9638  1.9956
 40.0  1.9901  0.0049 20.0435 -19.9565 -19.9012  -0.0553  1.9902  1.9975
Constrained-search energy F(m), with bounds, in t:
  m = 0.0: lower -2.0000, F -0.1980, upper 0.0000
  m = 0.5: lower 3.0000, F 3.7371, upper 5.0000
  m = 1.0: lower 8.0000, F 8.5617, upper 10.0000
  m = 1.5: lower 13.0000, F 13.7639, upper 15.0000
dm/dD at D=0, interacting: 0.001923 per t
dm/dDs at Ds=0, Kohn-Sham: 1.0000 per t
Ratio Kohn-Sham/interacting: 520.0
Crossover: midpoint m=1, width from m=0.5 to m=1.5, slope at midpoint
  U = 20 t: midpoint - U = 0.05309 t, width = 3.2537 t, slope = 0.3547 per t
  U = 80 t: midpoint - U = 0.01271 t, width = 3.2653 t, slope = 0.3536 per t
  U = 320 t: midpoint - U = 0.00314 t, width = 3.2659 t, slope = 0.3536 per t
Two-state width: 3.2660 t; two-state slope: 0.3536 per t
Kohn-Sham bias at m=1: 1.1547 t
Largest error of two-state m: 0.00450 (U=80 t), 0.00111 (U=320 t)
Approach to the limit: -Hxc/U at D/U = 0.5, 1.0, 1.5 (pure numbers)
  U = 20 t: 0.49835, 0.94370, 0.99455
  U = 80 t: 0.49997, 0.98565, 0.99965
  U = 320 t: 0.50000, 0.99640, 0.99998
Derivative discontinuity: Hxc/U at m = +0.2 and m = -0.2
  U = 20 t: -0.8060, 0.8060
  U = 80 t: -0.9505, 0.9505
  U = 320 t: -0.9876, 0.9876
```
